**Oxygen in electroless plating: mixed-potential currents**

For equal Tafel coefficients, the program tests i_M = √(i_p² + i_L²/4) − i_L/2 and i_R = √(i_p² + i_L²/4) + i_L/2. Here i_M is the metal deposition current, i_R the reductant oxidation current, i_L the transport-limited oxygen current and i_p the plating current without oxygen. The program finds the mixed potential numerically from the original Tafel laws and asserts that the currents, the potential shift and the local responses agree with the derived formulas. A discretized diffusion equation tests the supply laws for a flat layer and a hemispherical bump. For rough copper–formaldehyde parameters, oxygen lowers plating by 11% on a flat panel and by 66% on an isolated bump of 5 µm radius, while reductant consumption rises in both cases. Further solutions size the effects of finite reactant supply, oxygen kinetics, two-electron oxygen reduction and unequal Tafel coefficients; the directions of change survive in each of them. Two separate cases show the exceptions: with limited reductant supply, plating loses nearly the whole oxygen current, and with limited metal-ion supply it loses almost none.

## Check in Python

```python
"""
Electroless plating with oxygen: test of
    i_metal     = sqrt(i_free^2 + i_ox^2/4) - i_ox/2
    i_reductant = sqrt(i_free^2 + i_ox^2/4) + i_ox/2
i_metal: metal reduction current; i_reductant: reductant oxidation current;
i_ox: transport-limited oxygen current; i_free: plating current without oxygen.
All are positive magnitudes in mA/cm2. Both Tafel laws share the coefficient b.
The reference side finds the potential of zero net current numerically.
Potentials are in V against the standard hydrogen electrode.
"""
import numpy as np
from scipy.constants import R, physical_constants
from scipy.optimize import brentq

F = physical_constants["Faraday constant"][0]
INF = float("inf")

# Rough model parameters for an alkaline copper-formaldehyde bath
temperature = 333.15
b = R * temperature / (0.5 * F)
E_metal, E_reductant, E_oxygen = -0.25, -0.95, 0.45
i0_metal, i0_reductant, i0_oxygen = 5e-3, 4e-3, 1e-6      # mA/cm2
layer_um, bump_radius_um = 50.0, 5.0
# electrons (or charge equivalent), diffusivity cm2/s, concentration mol/cm3
species = {
    "oxygen": (4, 4e-5, 1.5e-7),
    "copper": (2, 1.2e-5, 4e-5),
    "formaldehyde": (1, 3e-5, 8e-5),
    "hydroxide": (1, 9e-5, 3e-5),
}
molar_mass, density = 63.546, 8.96                         # g/mol, g/cm3


def supply_current(name, length_um):
    n, diffusivity, concentration = species[name]
    return 1e3 * n * F * diffusivity * concentration / (length_um * 1e-4)


def metal_tafel(E):
    return i0_metal * np.exp(-(E - E_metal) / b)


def reductant_tafel(E):
    return i0_reductant * np.exp((E - E_reductant) / b)


def solve_tafel(i_ox):
    """Potential and partial currents from the zero-current condition."""
    E = brentq(lambda x: metal_tafel(x) + i_ox - reductant_tafel(x),
               E_reductant, E_metal, xtol=1e-14, rtol=1e-13)
    return E, metal_tafel(E), reductant_tafel(E)


def closed_form(i_ox, i_free):
    root = np.sqrt(i_free**2 + i_ox**2 / 4)
    return root - i_ox / 2, root + i_ox / 2


# Oxygen-free state
E_free, i_free, _ = solve_tafel(0.0)
i_free_formula = np.sqrt(i0_metal * i0_reductant) * np.exp(
    (E_metal - E_reductant) / (2 * b))
E_free_formula = (E_metal + E_reductant) / 2 + b / 2 * np.log(
    i0_metal / i0_reductant)
assert abs(i_free / i_free_formula - 1) < 1e-9
assert abs(E_free - E_free_formula) < 1e-10

# Closed forms, potential shift, division of oxygen current, local responses
for ratio in (0.01, 0.2, 1.0, 3.0, 20.0):
    i_ox = ratio * i_free
    E, i_m, i_r = solve_tafel(i_ox)
    formula_m, formula_r = closed_form(i_ox, i_free_formula)
    assert abs(i_m / formula_m - 1) < 1e-8
    assert abs(i_r / formula_r - 1) < 1e-8
    u = np.arcsinh(i_ox / (2 * i_free_formula))
    assert abs((E - E_free) / b - u) < 1e-9
    assert abs((i_free - i_m) / i_ox - 1 / (1 + np.exp(u))) < 1e-7
    assert abs(i_r / i_m / np.exp(2 * u) - 1) < 1e-8
    assert i_m < i_free < i_r
    step = 1e-4 * i_ox
    _, m_plus, r_plus = solve_tafel(i_ox + step)
    _, m_minus, r_minus = solve_tafel(i_ox - step)
    assert abs((m_plus - m_minus) / (2 * step) + i_m / (i_m + i_r)) < 1e-5
    assert abs((r_plus - r_minus) / (2 * step) - i_r / (i_m + i_r)) < 1e-5

half_ox = brentq(lambda x: solve_tafel(x)[1] - i_free / 2, 0, 10 * i_free)
assert abs(half_ox / i_free - 1.5) < 1e-7
strong_ox = 100 * i_free
assert abs(solve_tafel(strong_ox)[1] * strong_ox / i_free**2 - 1) < 2e-4


def diffusion_flux(rate_constant, radius, thickness, cells=600):
    """Steady flux for unit diffusivity and bulk concentration, c-linear loss."""
    h = thickness / cells
    faces = (np.arange(cells) + 0.5) * h
    area = np.ones(cells) if radius == INF else (1 + faces / radius)**2
    matrix, source = np.zeros((cells, cells)), np.zeros(cells)
    matrix[0, 0] = area[0] / h + rate_constant
    matrix[0, 1] = -area[0] / h
    for j in range(1, cells):
        matrix[j, j - 1] = -area[j - 1] / h
        matrix[j, j] = (area[j - 1] + area[j]) / h
        if j < cells - 1:
            matrix[j, j + 1] = -area[j] / h
    source[-1] = area[-1] / h
    return rate_constant * np.linalg.solve(matrix, source)[0]


bump_length_um = 1 / (1 / bump_radius_um + 1 / layer_um)
for radius, length in ((INF, layer_um), (bump_radius_um, bump_length_um)):
    for rate in (0.02, 0.5, 1e5):
        flux = diffusion_flux(rate, radius, layer_um)
        # the spherical grid has a second-order discretization error
        assert abs(flux * (1 / rate + length) - 1) < 1e-3


def solve_extended(i_ox, copper=INF, formaldehyde=INF, hydroxide=INF,
                   oxygen_kinetics=False, b_m=b, b_r=b):
    """Mixed state with finite supplies, oxygen kinetics or unequal slopes."""
    def currents(E):
        k_m = i_free * np.exp(-(E - E_free) / b_m)
        k_r = i_free * np.exp((E - E_free) / b_r)
        metal = k_m / (1 + k_m / copper)
        oxygen = i_ox
        if oxygen_kinetics and i_ox > 0:
            k_o = i0_oxygen * np.exp(-(E - E_oxygen) / b)
            oxygen = i_ox * k_o / (i_ox + k_o)
        # two hydroxide used per reductant electron, one made per oxygen electron
        upper = min(k_r * (1 + oxygen / hydroxide), formaldehyde,
                    (hydroxide + oxygen) / 2)
        reductant = brentq(
            lambda i: k_r * (1 - i / formaldehyde)
            * (1 - (2 * i - oxygen) / hydroxide) - i, 0, upper)
        return metal, oxygen, reductant

    def imbalance(E):
        metal, oxygen, reductant = currents(E)
        return metal + oxygen - reductant

    E = brentq(imbalance, E_reductant, E_metal, xtol=1e-13)
    metal, oxygen, reductant = currents(E)
    return E, metal, reductant


# Unequal slopes: local response at a finite oxygen current
b_m, b_r, i_ox, step = 0.8 * b, 1.25 * b, i_free, 1e-3
_, m_mid, r_mid = solve_extended(i_ox, b_m=b_m, b_r=b_r)
m_high = solve_extended(i_ox + step, b_m=b_m, b_r=b_r)[1]
m_low = solve_extended(i_ox - step, b_m=b_m, b_r=b_r)[1]
response = -(m_mid / b_m) / (m_mid / b_m + r_mid / b_r)
assert abs((m_high - m_low) / (2 * step) - response) < 1e-5

# Exceptions: one reactant supplied at only 0.1 mA/cm2
small_supply, small_ox = 0.1, 0.05
red0 = solve_extended(0, formaldehyde=small_supply)
red1 = solve_extended(small_ox, formaldehyde=small_supply)
met0 = solve_extended(0, copper=small_supply)
met1 = solve_extended(small_ox, copper=small_supply)
loss_reductant_limited = (red0[1] - red1[1]) / small_ox
loss_metal_limited = (met0[1] - met1[1]) / small_ox
assert loss_reductant_limited > 0.98
assert 0 <= loss_metal_limited < 0.02


def growth(i):
    return i * 1e-3 * molar_mass / (2 * F * density) * 1e4 * 3600


print(f"temperature {temperature:.2f} K; Tafel coefficient b {1e3*b:.2f} mV"
      f" = {1e3*b*np.log(10):.1f} mV/decade")
print(f"E_metal {E_metal:.2f}, E_reductant {E_reductant:.2f},"
      f" E_oxygen {E_oxygen:.2f} V")
print(f"exchange currents metal {i0_metal:.1e}, reductant {i0_reductant:.1e},"
      f" oxygen {i0_oxygen:.1e} mA/cm2")
for name, (n, diffusivity, concentration) in species.items():
    print(f"{name}: charge number {n}, D {diffusivity:.1e} cm2/s,"
          f" c {1e6*concentration:.2f} mmol/L")
print(f"copper molar mass {molar_mass} g/mol, density {density} g/cm3")
print(f"layer {layer_um:.0f} um, bump radius {bump_radius_um:.0f} um,"
      f" bump effective length {bump_length_um:.3f} um")
print(f"oxygen-free: E {E_free:.4f} V, current {i_free:.4f} mA/cm2,"
      f" growth {growth(i_free):.3f} um/h")
print(f"oxygen-free formaldehyde use {i_free*3600*1e3/F:.2f} umol/(cm2 h)")
half_length = supply_current("oxygen", 1.0) / half_ox
print(f"plating halves at oxygen current {half_ox:.3f} mA/cm2,"
      f" effective length {half_length:.2f} um")

for case, length in (("flat", layer_um), ("bump", bump_length_um)):
    i_ox = supply_current("oxygen", length)
    E, i_m, i_r = solve_tafel(i_ox)
    k_o = i0_oxygen * np.exp(-(E - E_oxygen) / b)
    print(f"[{case}] oxygen current {i_ox:.4f} mA/cm2,"
          f" ratio to oxygen-free plating {i_ox/i_free:.4f}")
    print(f"[{case}] metal {i_m:.4f}, reductant {i_r:.4f} mA/cm2;"
          f" E {E:.4f} V, shift {1e3*(E-E_free):.2f} mV")
    print(f"[{case}] plating change {100*(i_m/i_free-1):.2f} %,"
          f" reductant change {100*(i_r/i_free-1):.2f} %")
    print(f"[{case}] growth {growth(i_m):.3f} um/h; formaldehyde"
          f" {i_r*3600*1e3/F:.2f} umol/(cm2 h), {2*i_r/i_m:.3f} per Cu")
    print(f"[{case}] share of oxygen current taken from plating"
          f" {(i_free-i_m)/i_ox:.4f}; oxygen kinetic current {k_o:.1f} mA/cm2")
    limits = {name: supply_current(name, length)
              for name in ("copper", "formaldehyde", "hydroxide")}
    print(f"[{case}] supply limits mA/cm2: Cu {limits['copper']:.1f},"
          f" HCHO {limits['formaldehyde']:.1f},"
          f" OH {limits['hydroxide']:.1f} (one charge per OH)")
    back_m = np.exp(2 * F * (E - E_metal) / (R * temperature))
    back_r = np.exp(-F * (E - E_reductant) / (R * temperature))
    print(f"[{case}] reverse/forward ratio: metal {back_m:.1e},"
          f" reductant {back_r:.1e}")
    assert max(back_m, back_r) < 1e-3
    variants = (
        ("finite Cu supply", 1, {"copper": limits["copper"]}),
        ("finite HCHO supply", 1, {"formaldehyde": limits["formaldehyde"]}),
        ("finite OH supply", 1, {"hydroxide": limits["hydroxide"]}),
        ("finite oxygen kinetics", 1, {"oxygen_kinetics": True}),
        ("all four above", 1, {**limits, "oxygen_kinetics": True}),
        ("two-electron oxygen", 0.5, {}),
        ("b_metal 0.8b, b_red 1.25b", 1, {"b_m": 0.8*b, "b_r": 1.25*b}),
        ("b_metal 1.25b, b_red 0.8b", 1, {"b_m": 1.25*b, "b_r": 0.8*b}),
    )
    for label, factor, options in variants:
        _, base_m, base_r = solve_extended(0, **options)
        _, new_m, new_r = solve_extended(factor * i_ox, **options)
        assert new_m < base_m and new_r > base_r
        print(f"[{case}] {label}: no O2 {base_m:.3f}; with O2 metal {new_m:.3f},"
              f" red. {new_r:.3f} mA/cm2; plating {100*(new_m/base_m-1):.1f} %")

print(f"supply-limit test: limit {small_supply} mA/cm2,"
      f" oxygen {small_ox} mA/cm2")
print(f"plating loss / oxygen current: reductant-limited"
      f" {loss_reductant_limited:.4f}, metal-limited {loss_metal_limited:.5f}")
print("all assertions hold")
```

It prints:

```
temperature 333.15 K; Tafel coefficient b 57.42 mV = 132.2 mV/decade
E_metal -0.25, E_reductant -0.95, E_oxygen 0.45 V
exchange currents metal 5.0e-03, reductant 4.0e-03, oxygen 1.0e-06 mA/cm2
oxygen: charge number 4, D 4.0e-05 cm2/s, c 0.15 mmol/L
copper: charge number 2, D 1.2e-05 cm2/s, c 40.00 mmol/L
formaldehyde: charge number 1, D 3.0e-05 cm2/s, c 80.00 mmol/L
hydroxide: charge number 1, D 9.0e-05 cm2/s, c 30.00 mmol/L
copper molar mass 63.546 g/mol, density 8.96 g/cm3
layer 50 um, bump radius 5 um, bump effective length 4.545 um
oxygen-free: E -0.5936 V, current 1.9854 mA/cm2, growth 2.627 um/h
oxygen-free formaldehyde use 74.08 umol/(cm2 h)
plating halves at oxygen current 2.978 mA/cm2, effective length 7.78 um
[flat] oxygen current 0.4631 mA/cm2, ratio to oxygen-free plating 0.2333
[flat] metal 1.7673, reductant 2.2305 mA/cm2; E -0.5869 V, shift 6.68 mV
[flat] plating change -10.99 %, reductant change 12.34 %
[flat] growth 2.338 um/h; formaldehyde 83.22 umol/(cm2 h), 2.524 per Cu
[flat] share of oxygen current taken from plating 0.4709; oxygen kinetic current 69.7 mA/cm2
[flat] supply limits mA/cm2: Cu 18.5, HCHO 46.3, OH 52.1 (one charge per OH)
[flat] reverse/forward ratio: metal 6.4e-11, reductant 3.2e-06
[flat] finite Cu supply: no O2 1.882; with O2 metal 1.676, red. 2.139 mA/cm2; plating -10.9 %
[flat] finite HCHO supply: no O2 1.943; with O2 metal 1.720, red. 2.183 mA/cm2; plating -11.5 %
[flat] finite OH supply: no O2 1.911; with O2 metal 1.693, red. 2.156 mA/cm2; plating -11.4 %
[flat] finite oxygen kinetics: no O2 1.985; with O2 metal 1.769, red. 2.229 mA/cm2; plating -10.9 %
[flat] all four above: no O2 1.786; with O2 metal 1.576, red. 2.036 mA/cm2; plating -11.8 %
[flat] two-electron oxygen: no O2 1.985; with O2 metal 1.873, red. 2.105 mA/cm2; plating -5.7 %
[flat] b_metal 0.8b, b_red 1.25b: no O2 1.985; with O2 metal 1.716, red. 2.179 mA/cm2; plating -13.6 %
[flat] b_metal 1.25b, b_red 0.8b: no O2 1.985; with O2 metal 1.817, red. 2.280 mA/cm2; plating -8.5 %
[bump] oxygen current 5.0944 mA/cm2, ratio to oxygen-free plating 2.5659
[bump] metal 0.6824, reductant 5.7768 mA/cm2; E -0.5323 V, shift 61.32 mV
[bump] plating change -65.63 %, reductant change 190.96 %
[bump] growth 0.903 um/h; formaldehyde 215.54 umol/(cm2 h), 16.931 per Cu
[bump] share of oxygen current taken from plating 0.2558; oxygen kinetic current 26.9 mA/cm2
[bump] supply limits mA/cm2: Cu 203.8, HCHO 509.4, OH 573.1 (one charge per OH)
[bump] reverse/forward ratio: metal 2.9e-09, reductant 4.8e-07
[bump] finite Cu supply: no O2 1.976; with O2 metal 0.680, red. 5.775 mA/cm2; plating -65.6 %
[bump] finite HCHO supply: no O2 1.982; with O2 metal 0.675, red. 5.770 mA/cm2; plating -65.9 %
[bump] finite OH supply: no O2 1.979; with O2 metal 0.676, red. 5.770 mA/cm2; plating -65.9 %
[bump] finite oxygen kinetics: no O2 1.985; with O2 metal 0.768, red. 5.130 mA/cm2; plating -61.3 %
[bump] all four above: no O2 1.965; with O2 metal 0.754, red. 5.105 mA/cm2; plating -61.6 %
[bump] two-electron oxygen: no O2 1.985; with O2 metal 1.085, red. 3.632 mA/cm2; plating -45.3 %
[bump] b_metal 0.8b, b_red 1.25b: no O2 1.985; with O2 metal 0.404, red. 5.499 mA/cm2; plating -79.6 %
[bump] b_metal 1.25b, b_red 0.8b: no O2 1.985; with O2 metal 0.971, red. 6.066 mA/cm2; plating -51.1 %
supply-limit test: limit 0.1 mA/cm2, oxygen 0.05 mA/cm2
plating loss / oxygen current: reductant-limited 0.9975, metal-limited 0.00251
all assertions hold
```
